# Perimeter rate law for reaction at island edges

## Statement

An adsorbate gathered in islands reacts at the island edges, and each reacting edge recedes at the constant speed $v$. The coverage $\theta$ is the number of adsorbed particles per surface site, and $\theta_i$ is its value inside an island. The islands therefore cover the fraction $\theta/\theta_i$ of the surface. The rate is $r=-d\theta/dt$.

**Circular islands.** For $N$ equal circular islands per area, the edge length per area is

$$P=2\sqrt{\frac{\pi N\theta}{\theta_i}}, \tag{1}$$

and the rate is of order 1/2 in the coverage:

$$r=\theta_i vP=2v\sqrt{\pi N\theta_i\,\theta}. \tag{2}$$

From the initial coverage $\theta_0$ and the initial radius $R_0$ the coverage follows

$$\sqrt{\theta}=\sqrt{\theta_0}-vt\sqrt{\pi N\theta_i},\qquad 0\le t\le \frac{R_0}{v}, \tag{3}$$

and the islands vanish at the finite time $R_0/v$.

**Cu–O added rows on Cu(110).** The rows are modelled as straight strips of fixed width $w$ that react at their two ends and are inert along their sides. Here $\theta$ counts oxygen atoms. For $n$ equal rows per area with initial length $L_0$, the reacting edge length per area is $2nw$, and

$$r=2nw\,\theta_i v,\qquad \theta=\theta_0-2nw\,\theta_i vt,\qquad 0\le t<\frac{L_0}{2v}. \tag{4}$$

At fixed row number the rate is of order zero: the rows shorten, but the number of ends stays the same until the rows vanish at $L_0/(2v)$.

The order is defined as $d\ln r/d\ln\theta$ at fixed $v$, $\theta_i$ and island or row number. Islands and rows do not touch, none are formed during the reaction, and no adsorbate passes from one to another. The surface they leave behind stays bare.

## First derivation: balance at the moving edge

This route finds the edge length at one instant, turns it into a rate, and integrates the rate in time.

**Step 1: radius from coverage.** Each of the $N$ islands per area has the area $\pi R^2$, so

$$N\pi R^2=\frac{\theta}{\theta_i},\qquad R=\sqrt{\frac{\theta}{\pi N\theta_i}}. \tag{5}$$

**Step 2: edge length.** The circumference of one island is $2\pi R$. Per area of surface,

$$P=2\pi NR=2\pi N\sqrt{\frac{\theta}{\pi N\theta_i}}=2\sqrt{\frac{\pi N\theta}{\theta_i}},$$

which is (1).

**Step 3: rate.** In a short time $dt$ the edge recedes by $v\,dt$ along its inward normal. To first order in $dt$ it uncovers the fraction $Pv\,dt$ of the surface. This fraction carried the coverage $\theta_i$, so $-d\theta=\theta_iPv\,dt$. Inserting (1) gives (2).

**Step 4: integration.** While $\theta>0$, the chain rule gives

$$\frac{d\sqrt{\theta}}{dt}=\frac{1}{2\sqrt{\theta}}\frac{d\theta}{dt}=-v\sqrt{\pi N\theta_i}.$$

The right side is constant, and integration from $0$ to $t$ gives (3).

**Step 5: end of the reaction.** The right side of (3) reaches zero at

$$t=\frac{\sqrt{\theta_0}}{v\sqrt{\pi N\theta_i}}=\frac{R_0}{v},$$

where the last equality is (5) taken at $t=0$.

**The same steps for rows.** A row of length $L$ covers the area $wL$, so $\theta=\theta_i nwL$. Each row has two reacting edges of length $w$, which gives $2nw$ per area. This length does not contain $L$ and hence does not contain $\theta$. The balance $-d\theta=\theta_i(2nw)v\,dt$ integrates to the straight line in (4). It reaches zero at $\theta_0/(2nw\theta_iv)=L_0/(2v)$.

## Second derivation: distribution of removal times

This route follows points of the surface instead of the edge. It uses neither the circumference of a circle nor a differential equation for $\theta$.

**Step 1: removal time of a point.** An edge that moves inward at speed $v$ reaches a point at initial distance $s$ from it at the time $s/v$. In a disk of radius $R_0$, a point at distance $\rho$ from the centre has $s=R_0-\rho$.

**Step 2: surviving fraction.** The points still covered at time $t$ are those with $s>vt$. They form a concentric disk of radius $R_0-vt$. Because the area of a disk is proportional to the square of its radius, the surviving fraction is

$$S(t)=\left(1-\frac{vt}{R_0}\right)^2,\qquad 0\le t\le\frac{R_0}{v}. \tag{6}$$

**Step 3: coverage.** The coverage inside the islands is uniform, so $\theta=\theta_0S$. The bracket in (6) is not negative in the stated interval, and the square root is

$$\sqrt{\theta}=\sqrt{\theta_0}-vt\,\frac{\sqrt{\theta_0}}{R_0}.$$

The initial islands satisfy $\theta_0=\pi N\theta_iR_0^2$, so $\sqrt{\theta_0}/R_0=\sqrt{\pi N\theta_i}$. This is (3), and $S$ vanishes at $R_0/v$.

**Step 4: rate.** The density of removal times is $-dS/dt$. It gives

$$r=-\theta_0\frac{dS}{dt}=\frac{2v\theta_0}{R_0}\left(1-\frac{vt}{R_0}\right)=\frac{2v}{R_0}\sqrt{\theta_0\theta}=2v\sqrt{\pi N\theta_i\,\theta},$$

which is (2).

**Step 5: edge length.** The edge length is the area of a thin layer along the edge divided by the thickness $\delta$ of the layer, in the limit $\delta\to0$. By the argument of step 2, applied to islands of present radius $R$, the layer takes up the fraction $1-(1-\delta/R)^2$ of the covered area. Hence

$$P=\lim_{\delta\to0}\frac{\theta}{\theta_i}\,\frac{1-(1-\delta/R)^2}{\delta}=\frac{2\theta}{\theta_iR}=2\sqrt{\frac{\pi N\theta}{\theta_i}},$$

where the last step uses $R$ from the area condition $N\pi R^2=\theta/\theta_i$. This is (1).

**The same steps for rows.** The distance from a random point of a row to the nearer end is uniformly distributed between $0$ and $L_0/2$. The surviving fraction is therefore

$$S(t)=\frac{2}{L_0}\int_{vt}^{L_0/2}ds=1-\frac{2vt}{L_0}.$$

With $\theta_0=\theta_inwL_0$, the product $\theta_0S$ is the straight line in (4), and its slope gives the rate.

**Mean removal time.** The integral of $S$ over time is the mean removal time. It equals $R_0/(3v)$ for circular islands and $L_0/(4v)$ for rows, which are one third and one half of the respective vanishing times.

## What each route assumes

Both routes assume a uniform and constant $\theta_i$, a fixed number of islands or rows, and the geometry named in the statement. They differ in where the other premises enter.

**The edge balance** needs information about one instant. Equation (2) holds whenever the islands are equal disks at that instant and their edges recede at the speed $v$ of that instant. Constancy of $v$ in time enters in step 4 alone. If $v$ varies in time but is the same on all edges, $vt$ in (3) is replaced by $\int_0^t v\,dt'$.

Equality of the radii enters in step 1. For unequal disks, with angle brackets for the mean over islands, $P=2\pi N\langle R\rangle$ and $\theta/\theta_i=\pi N\langle R^2\rangle$. Therefore

$$P=2\sqrt{\frac{\pi N\theta}{\theta_i}}\;\frac{\langle R\rangle}{\sqrt{\langle R^2\rangle}}.$$

The variance $\langle R^2\rangle-\langle R\rangle^2$ is not negative, so the edge length is at most that of equal islands with the same $N$ and $\theta$. For rows, unequal lengths leave $2nw$ unchanged, and order zero holds until the shortest row vanishes.

**The removal-time route** needs the whole history. The edge must move inward without returning, and every disk must shrink concentrically, so that each point has one removal time. Constancy of $v$ enters in step 1, where distance is converted to time. The removal times belong to points of the surface. To read them as lifetimes of individual oxygen atoms, one must also assume that the atoms stay in place until the edge arrives.

## Consequences

**The order depends on what is held fixed.** Eliminating $N$ instead of $R$ gives $r=2v\theta/R$ for islands. Eliminating $n$ instead of $L$ gives $r=2v\theta/L$ for rows. If the coverage is changed through the number of islands or rows at fixed size, both rates are of order 1.

**Extrapolation of the initial rate.** The time $\theta_0/r(0)$ equals $R_0/(2v)$ for islands, half of their vanishing time. For rows it equals $L_0/(2v)$, the vanishing time itself.

**Contrast with a first-order law.** A rate $r=\kappa\theta$ with constant $\kappa>0$ gives $\theta=\theta_0e^{-\kappa t}$, which is positive at every finite time. Laws (3) and (4) reach zero at a finite time.

## Numerical example

A model Cu(110) surface has the assumed values $\theta_0=$ 0.2, $\theta_i=$ 0.5 and $v=$ 0.05 nm/s. In the first case the oxygen is held in added rows of assumed width 0.5 nm and assumed number density 4 × 10¹² cm$^{-2}$. In the second case the same coverage is held in circular islands with an assumed number density of 10¹¹ cm$^{-2}$ and the same edge speed.

| Quantity | Rows | Circular islands |
|---|---|---|
| Initial size | $L_0=$ 20.0 nm | $R_0=$ 11.3 nm |
| Reacting edge per area (nm$^{-1}$) | 0.0400 | 0.0709 |
| Initial rate (s$^{-1}$) | 0.00100 | 0.00177 |
| Time to half coverage (s) | 100 | 66.1 |
| Coverage after 100 s | 0.100 | 0.0620 |
| Vanishing time (s) | 200 | 226 |

The model islands start with the higher rate and reach half coverage first, but the rows vanish first. The island rate falls with $\sqrt{\theta}$, and at half coverage it is 0.707 of its initial value. The row rate at half coverage is still the initial one.